# Esaki-Tsu drift in a cosine miniband and its thermal factor

**Q.** You want a drift velocity for electrons in a superlattice miniband. A constant force accelerates an electron, and in a band of finite width the acceleration eventually turns it around. Why should there be a steady drift at all?

**A.** Without collisions there is none. Take atomic units, $\hbar=e=m_e=1$, and let the coordinate along the superlattice axis increase in the direction of the force on the electron, opposite to the electric field. $F>0$ is the field magnitude, uniform and constant. With period $d$ and miniband width $\Delta$, assume

$$E(k,\mathbf q)=\frac{\Delta}{2}(1-\cos kd)+E_\perp(\mathbf q),$$

where $k$ is the wave number along the axis and $\mathbf q$ the transverse wave vector. The axial velocity and the motion between collisions are

$$v(k)=\frac{\partial E}{\partial k}=v_0\sin kd,\qquad v_0=\frac{\Delta d}{2},\qquad \frac{dk}{dt}=F.$$

Hence $k(t)=k_0+Ft$, and the phase $kd$ advances at the Bloch frequency $\omega=Fd$. The velocity $v_0\sin(k_0d+\omega t)$ averages to zero over a period. Collisions interrupt the cycle, and a steady drift becomes possible because they favour part of it.

**Q.** Then the answer depends on what a collision does. What is the simplest defensible choice?

**A.** Collisions occur at a rate $1/\tau$ that does not depend on the state. First suppose that each one returns the electron to the miniband bottom, $k=0$. This is the cold limit.

Look at an electron at an arbitrary instant. Its last collision lies between $s$ and $s+ds$ in the past with probability $(ds/\tau)e^{-s/\tau}$: a collision happened in that interval, and none since. Its velocity is now $v_0\sin\omega s$. Therefore

$$v_{\rm cold}=v_0\int_0^\infty\frac{ds}{\tau}\,e^{-s/\tau}\sin\omega s
=v_0\,{\rm Im}\int_0^\infty\frac{ds}{\tau}\,e^{-(1-i\omega\tau)s/\tau}.$$

The last integral is $1/(1-i\omega\tau)=(1+i\omega\tau)/(1+\omega^2\tau^2)$. With $x=\omega\tau=Fd\tau$,

$$v_{\rm cold}=v_0\,\frac{x}{1+x^2}.$$

This is the Esaki-Tsu drift velocity.

**Q.** I know another version, in which one adds velocity increments, each weighted by the chance of surviving until it occurs. Is that a different average?

**A.** It is the same one. The other version reads $\int_0^\infty e^{-t/\tau}(dv/dt)\,dt$. Integrate by parts:

$$\int_0^\infty e^{-t/\tau}\frac{dv}{dt}\,dt=\Big[e^{-t/\tau}v\Big]_0^\infty+\frac1\tau\int_0^\infty e^{-t/\tau}v\,dt.$$

The boundary term vanishes at the upper limit because $v$ is bounded, and at the lower limit because $v=0$ at $k=0$. That second reason needs a start with zero velocity, or at least zero mean velocity. For other starting points the average over the time since the last collision is the safer definition.

**Q.** At room temperature a collision will not leave the electron at the bottom. How do you put temperature in without guessing?

**A.** Let collisions return electrons to the field-free equilibrium distribution $f_0$, at the same density and at a fixed temperature. Write $\Theta$ for that temperature as an energy. In a uniform steady state the Boltzmann equation is

$$F\frac{\partial f}{\partial k}=-\frac{f-f_0}{\tau}.$$

Multiply by $e^{k/(F\tau)}/F$ and collect the terms in $f$:

$$\frac{\partial}{\partial k}\left[e^{k/(F\tau)}f\right]=\frac{1}{F\tau}\,e^{k/(F\tau)}f_0.$$

Continue $f$ and $f_0$ periodically in $k$ and integrate from $-\infty$, where the bracket vanishes because $f$ is bounded. Substituting $k'=k-Fs$ in the integral gives

$$f(k)=\int_0^\infty\frac{ds}{\tau}\,e^{-s/\tau}f_0(k-Fs).$$

The transverse wave vector is an unchanged label here. The formula says that today's electrons are equilibrium electrons that have been accelerated for a time $s$.

**Q.** You still need the mean velocity of that distribution. Why should temperature come out as a factor, rather than altering the whole field dependence?

**A.** Normalize $f_0$ to one and let $\langle\ldots\rangle_0$ denote its average. Shifting $k$ by $Fs$ over a full Brillouin zone leaves the integral unchanged, so

$$v_d=v_0\int_0^\infty\frac{ds}{\tau}\,e^{-s/\tau}\,\langle\sin(kd+\omega s)\rangle_0 .$$

Now expand the sine:

$$\langle\sin(kd+\omega s)\rangle_0=\langle\sin kd\rangle_0\cos\omega s+\langle\cos kd\rangle_0\sin\omega s.$$

Equilibrium contains $k$ and $-k$ equally, so the first average is zero. The second does not depend on $s$ and leaves the integral:

$$v_d=v_0\,\langle\cos kd\rangle_0\,\frac{x}{1+x^2}.$$

The separation rests on three things: the single harmonic of the cosine band, a constant $\tau$, and a restart distribution that does not depend on the field.

**Q.** And the Bessel functions?

**A.** They come from nondegenerate occupation, $f_0\propto e^{-E/\Theta}$. The energy is a sum, so the transverse factor $e^{-E_\perp/\Theta}$ cancels between numerator and denominator, as does the constant $e^{-\Delta/(2\Theta)}$. With $\theta=kd$ and $z=\Delta/(2\Theta)$,

$$\langle\cos kd\rangle_0=\frac{\int_{-\pi}^{\pi}\cos\theta\,e^{z\cos\theta}\,d\theta}{\int_{-\pi}^{\pi}e^{z\cos\theta}\,d\theta}.$$

The modified Bessel functions of integer order are

$$I_n(z)=\frac1{2\pi}\int_{-\pi}^{\pi}e^{z\cos\theta}\cos n\theta\,d\theta.$$

The numerator is $2\pi I_1(z)$ and the denominator $2\pi I_0(z)$. Thus

$$\boxed{v_d=\frac{\Delta d}{2}\,\frac{I_1(z)}{I_0(z)}\,\frac{Fd\tau}{1+(Fd\tau)^2},\qquad z=\frac{\Delta}{2\Theta}.}$$

I call the ratio $R=I_1/I_0$. A finite-difference solution of the Boltzmann equation, for $z=0.2$, 1.5, 8 and $x=0.2$, 1, 3, agrees with this formula to a relative error of $3\times10^{-8}$. Random free flights restarted from equilibrium give $v_d/v_0=0.2886\pm0.0009$ at $z=1.5$, $x=1.3$, where the formula gives 0.2881.

**Q.** What does the factor mean physically? Thermal electrons move faster than electrons at rest, yet you say they drift more slowly.

**A.** Their random velocities cancel in pairs. What counts is the response to the force:

$$\frac{dv}{dt}=F\frac{\partial^2E}{\partial k^2}=Fv_0d\cos kd.$$

In the lower half of the miniband the cosine is positive and the electron accelerates along the force. In the upper half it is negative and the electron accelerates against it. Heating fills the upper half, and the two responses partly cancel.

For $\Theta\ll\Delta$, the weight is concentrated near $\theta=0$, where $e^{z\cos\theta}\simeq e^{z}e^{-z\theta^2/2}$. This Gaussian has $\langle\theta^2\rangle=1/z$, so

$$R\simeq1-\frac{\langle\theta^2\rangle}{2}=1-\frac1{2z}=1-\frac{\Theta}{\Delta}.$$

For $\Theta\gg\Delta$, expand the exponential to first order. The numerator becomes $\int z\cos^2\theta\,d\theta=\pi z$ and the denominator $2\pi$, so $R\simeq z/2=\Delta/(4\Theta)$. A nearly uniformly filled miniband hardly drifts.

**Q.** Does the low-field limit agree with anything I could obtain without solving for the distribution?

**A.** Yes, with the equilibrium velocity fluctuations. For $x\ll1$ the drift is $v_d\simeq\mu F$, with mobility

$$\mu=v_0Rd\tau=\tau\,\frac{\Delta d^2}{2}\,R.$$

The quantity $\Delta d^2/2$ is the inverse effective mass at the miniband bottom, so $R=1$ gives the usual $\tau/m^*$.

For nondegenerate carriers whose velocity correlation decays as $e^{-t/\tau}$, the fluctuation formula is $\mu=\tau\langle v^2\rangle_0/\Theta$. Since $d(e^{z\cos\theta})/d\theta=-z\sin\theta\,e^{z\cos\theta}$, integration by parts over a period gives

$$\int\sin^2\theta\,e^{z\cos\theta}d\theta=\frac1z\int\cos\theta\,e^{z\cos\theta}d\theta,
\qquad \langle\sin^2\theta\rangle_0=\frac Rz.$$

It follows that

$$\frac{\tau\langle v^2\rangle_0}{\Theta}=\frac{\tau}{\Theta}\,\frac{\Delta^2d^2}{4}\,R\,\frac{2\Theta}{\Delta}=\tau\frac{\Delta d^2}{2}R,$$

the same mobility.

**Q.** At high field the electrons gain energy. Should $R$ then not be evaluated at a higher, field-dependent temperature?

**A.** Not in this model, because that would count the heating twice. $R$ describes the distribution just after collisions; the steady distribution is already hotter. Averaging the cosine as we averaged the sine gives

$$\langle\cos kd\rangle=R\int_0^\infty\frac{ds}{\tau}e^{-s/\tau}\cos\omega s=\frac{R}{1+x^2}.$$

The mean miniband energy therefore exceeds its equilibrium value by

$$\delta E=\frac\Delta2\left(R-\frac{R}{1+x^2}\right)=\frac{\Delta R}{2}\,\frac{x^2}{1+x^2}.$$

Collisions remove this excess at the rate $\delta E/\tau$. The field supplies the power $Fv_d$, and since $Fd=x/\tau$,

$$Fv_d=F\,\frac{\Delta d}{2}\,R\,\frac{x}{1+x^2}=\frac{\Delta R}{2\tau}\,\frac{x^2}{1+x^2}=\frac{\delta E}{\tau}.$$

The budget closes. What may be wrong for a real crystal is the assumption that one time $\tau$ governs both momentum and energy.

**Q.** That worries me. Elastic scattering can reverse a velocity without removing energy. How much does it change?

**A.** Add elastic backscattering, which exchanges $k$ and $-k$ at unchanged transverse motion. It damps $S=\langle\sin kd\rangle$ but leaves $C=\langle\cos kd\rangle$ alone. Let $\tau_m$ be the total momentum time and $\tau_e\ge\tau_m$ the energy time. Then

$$\dot S=\omega C-\frac S{\tau_m},\qquad \dot C=-\omega S-\frac{C-R}{\tau_e}.$$

In the steady state the first equation gives $C=S/(\omega\tau_m)$, and the second gives $C=R-\omega\tau_eS$. Equating them and multiplying by $\omega\tau_m$,

$$S=R\,\frac{\omega\tau_m}{1+\omega^2\tau_m\tau_e}
=R\sqrt{\frac{\tau_m}{\tau_e}}\,\frac{y}{1+y^2},\qquad y=\omega\sqrt{\tau_m\tau_e}.$$

The drift is $v_0S$. At fixed $\tau_m$, slower energy relaxation lowers both the peak velocity and the peak field by the factor $\sqrt{\tau_m/\tau_e}$. The low-field mobility stays at $v_0Rd\tau_m$. For $\tau_e=4\tau_m$, the Boltzmann equation with backscattering gives 0.5 for both factors, as predicted.

**Q.** You mention a peak. Where is it for one time, and what happens beyond it?

**A.** Differentiate the field function:

$$\frac{d}{dx}\frac{x}{1+x^2}=\frac{1-x^2}{(1+x^2)^2}.$$

It vanishes at $x=1$, where the drift is $v_0R/2$. The turnover does not need completed Bloch cycles. For a start at the bottom, a stronger field raises the velocity of an electron with $kd<\pi/2$ and lowers it for one with $\pi/2<kd<3\pi/2$. At $x=1$ a fraction $e^{-\pi/2}=21\%$ has passed $\pi/2$, while only $e^{-2\pi}=0.2\%$ has completed a cycle. The electrons past $\pi/2$ have had the longest flights, so their phase responds most to the field. For $x\gg1$ most electrons complete cycles, and the drift falls as $1/F$.

To find the steepest fall, set $u=x^2$:

$$\frac{d}{du}\frac{1-u}{(1+u)^2}=\frac{-(1+u)-2(1-u)}{(1+u)^3}=\frac{u-3}{(1+u)^3}.$$

The minimum slope is at $x=\sqrt3$ and equals $-2/16=-1/8$ of the low-field slope. The differential mobility there is $-\mu/8$.

**Q.** Give me numbers for something a device engineer might recognize.

**A.** Take rough values in the regime of a GaN/AlGaN superlattice on a nonpolar plane, chosen so that no polarization field lies along the axis. The wells are 20 Å wide, the barriers 15 Å wide and 0.3 eV high, and the mass is 0.2 electron masses throughout. Let $\tau=0.1$ ps, the temperature 300 K and the density $10^{17}$ cm$^{-3}$.

A square-barrier band calculation gives $\Delta=0.0827$ eV for the period $d=35$ Å. The thermal energy is 0.02585 eV, so

$$z=\frac{0.0827}{2\times0.02585}=1.60,\qquad R=0.62.$$

Neither limit is accurate here: $1-\Theta/\Delta$ gives 0.69 and $\Delta/(4\Theta)$ gives 0.80.

In ordinary units $v_0=\Delta d/(2\hbar)$, and $\hbar/\tau=0.00658$ eV. Hence

$$v_0=\frac{0.0827}{2\times0.00658}\times\frac{35\ \text{Å}}{0.1\ \text{ps}}\simeq2.2\times10^7\ \text{cm/s}.$$

The cold peak velocity is half of this, $1.1\times10^7$ cm/s. The thermal factor reduces it to $6.8\times10^6$ cm/s, or 0.031 atomic units. The peak condition $eFd\tau/\hbar=1$ gives

$$F_p=\frac{\hbar}{ed\tau}=\frac{0.00658\ \text{V}}{35\ \text{Å}}=0.0188\ \text{MV/cm},$$

or $3.7\times10^{-6}$ atomic units. The low-field mobility is $v_0R/F_p\simeq720$ cm$^2$/Vs.

**Q.** A barrier only 15 Å thick does not sound like a cosine band. How far off is it?

**A.** Enough to matter. Write an even band as $E=\text{const}-\sum_n a_n\cos nkd$. Its velocity is $d\sum_n na_n\sin nkd$. Each harmonic can be averaged as before, with $\omega$ replaced by $n\omega$:

$$v_d=d\sum_{n\ge1}na_n\langle\cos nkd\rangle_0\,\frac{nx}{1+n^2x^2}.$$

The thermal averages now use the actual band. In the example $|a_2/a_1|=0.13$. The Boltzmann solution for the actual band gives a peak of $5.8\times10^6$ cm/s, about 15% below the cosine result of equal width, at a field 3% higher. The low-field mobility of the actual band is about 575 cm$^2$/Vs, 20% below the cosine value of 720. The cosine of equal width has a bottom mass of 0.15 electron masses, lighter than the layers themselves, whereas the actual band has 0.24. Even the second digit of the cosine peak velocity therefore has no physical weight here; it is kept only so that the arithmetic can be followed.

**Q.** You also used Boltzmann statistics at a device-like doping, and one miniband. Are those worse?

**A.** They are better. Nothing before the Bessel integral used Boltzmann statistics, so for a Fermi gas in this relaxation model the factor is still $\langle\cos kd\rangle_0$. With parabolic transverse motion and spin included, it is 0.616 at $10^{17}$ cm$^{-3}$, against 0.620 for the Bessel ratio. At $10^{18}$ cm$^{-3}$ it is 0.589, about 5% below. Pauli exclusion pushes electrons to higher miniband states.

The second miniband begins 0.18 eV above the top of the first, and its equilibrium population is $2\times10^{-5}$ of the first one's. The field can also transfer electrons. Integrating the Schrödinger equation over one Bloch period, starting at the miniband bottom, leaves a fraction $7\times10^{-7}$ outside the first miniband at $F_p$. Almost all of that comes from switching the field on abruptly, so the real transfer there is smaller still. The fraction becomes 0.018 at $10F_p$ and 0.27 at $30F_p$, where the transfer is real. At $10F_p$ the energy drop per period is already $0.8\Delta$ and about 2.5 times the thermal energy, so the semiclassical $1/F$ tail is at best a rough guide there. At $30F_p$ it should not be trusted.

The peak field is 0.6% of a rough breakdown field of 3 MV/cm. The collision broadening $\hbar/\tau$, which at the peak equals the energy drop $eF_pd$ per period, is 8% of $\Delta$. That supports a miniband description and a field-free relaxation target near the peak, though it does not prove either.

**Q.** So could I build the device and measure this curve, including its falling part?

**A.** The falling part is the difficulty, because a uniform field is unstable there. Let $\delta n$ be a small excess of electrons over the uniform density $n$, and $\epsilon$ the relative permittivity. Electrons repel each other, so the force obeys $\partial F/\partial X=4\pi\,\delta n/\epsilon$ along the axial coordinate $X$. Assume the drift follows the local field and neglect diffusion. To first order, continuity gives

$$\left(\frac{\partial}{\partial t}+v_d\frac{\partial}{\partial X}\right)\delta n
=-n\frac{dv_d}{dF}\frac{\partial F}{\partial X}
=-\frac{4\pi n}{\epsilon}\frac{dv_d}{dF}\,\delta n.$$

A negative slope makes the disturbance grow as it drifts. In ordinary units the growth time at $x=\sqrt3$ is $8\epsilon\epsilon_0/(en\mu)$. With a rough $\epsilon=9$, this is 0.55 ps, during which the electrons drift about 320 Å. A layer many times longer than that, biased into this region, would form charge domains, and its measured current would not trace the uniform-field curve. The growth time is only some five times $\tau$, so the local steady drift is a first estimate: the linearized Boltzmann and Poisson equations for the cosine band give about 0.65 ps for long disturbances. Using the actual band shape in the local estimate shifts 0.55 ps by a similar amount, also to about 0.65 ps. Diffusion, neglected here, damps those shorter than roughly 0.1 micrometre.

**Q.** And how close are your parameters to a real GaN/AlGaN structure?

**A.** The layer widths, barrier, mass and permittivity are rough typical values. The relaxation time is the least secure. I would regard 0.1 ps as favourable for such thin layers, since interface roughness and alloy disorder add scattering. In the one-time model a shorter $\tau$ raises $F_p$ as $1/\tau$ and leaves the peak velocity unchanged. This presumes that the broadening $\hbar/\tau$ stays small compared with both $\Delta$ and the thermal energy. A structure grown along the polar axis has internal fields that alter the miniband, so its $\Delta$ must be recalculated.

The assumption I expect real layers to break most strongly is the single time. If energy relaxes four times more slowly than momentum, the peak of $6.8\times10^6$ cm/s falls to $3.4\times10^6$ cm/s, and the peak field halves to 0.0094 MV/cm. That ratio of four is an illustration, not a measured property of GaN.

Temperature matters too. At 450 K, with $\Delta$ and $\tau$ held fixed, $R$ drops to 0.47 and the peak velocity to $5.2\times10^6$ cm/s. Self-heating pushes in this direction: at the 300 K peak the dissipated power density $enF_pv_d$ is $2\times10^9$ W/cm$^3$. With a rough heat capacity of 3 J/(cm$^3$ K) and no heat removal, the active layer warms at 0.7 K/ns. A 300 K comparison therefore needs short pulses or strong heat extraction. The main values are in the numerical output below.

## Table of computed values

```
Worst relative error, Boltzmann test: 3.011e-08
Random-flight mean velocity / v0: 0.2886
Random-flight standard error / v0: 0.0008836
Formula for random-flight case / v0: 0.2881
Well width (rough input): 20 angstrom
Barrier width (rough input): 15 angstrom
Barrier height (rough input): 0.3 eV
Effective mass (rough input): 0.2 electron masses
Relaxation time (rough input): 0.1 ps
Temperature: 300 K
Electron density: 1e+17 cm^-3
Superlattice period: 35 angstrom
Miniband width: 0.08265 eV
Gap to second miniband: 0.1786 eV
Thermal energy: 0.02585 eV
Bessel argument z: 1.599
Thermal factor I1/I0: 0.6196
Velocity scale v0: 2.197e+07 cm/s
Cold peak velocity: 1.099e+07 cm/s
Thermal peak velocity: 6.807e+06 cm/s
Thermal peak velocity: 0.03112 atomic units
Peak field: 0.01881 MV/cm
Peak field: 3.657e-06 atomic units
Low-field mobility: 724 cm2/Vs
Collision broadening hbar/tau: 0.006582 eV
Higher operating temperature: 450 K
Thermal factor at higher temperature: 0.4692
Peak velocity there, same tau: 5.155e+06 cm/s
Second/first band harmonic: 0.1266
Peak velocity, actual band shape: 5.819e+06 cm/s
Peak field ratio, actual/cosine band: 1.028
Fermi factor at example density: 0.6165
Fermi factor at tenfold density: 0.5892
Second/first miniband thermal filling: 1.811e-05
Energy/momentum time ratio tested: 4
Resulting peak velocity ratio: 0.5
Resulting peak field ratio: 0.5
Interband loss per Bloch period, peak field: 6.847e-07
Interband loss, 10 times peak field: 0.01807
Interband loss, 30 times peak field: 0.2686
Steepest slope / low-field mobility: -0.1249
Relative permittivity (rough input): 9
Domain growth time: 0.5501 ps
Drift distance in growth time: 324.3 angstrom
Joule power density at peak: 2.051e+09 W/cm3
Heat capacity (rough input): 3 J/(cm3 K)
Adiabatic heating rate: 0.6837 K/ns
Breakdown field (rough input): 3 MV/cm
Peak field / breakdown field: 0.006269
```
